Void size distribution from pit widths on a (100) silicon surface

Student: I have a list of square pit openings on a (100) surface, and I want the sizes of the voids in the crystal. Why can't I take the histogram of the openings as the histogram of the voids?

Lecturer: Because one void can give many different openings, depending on the height at which the surface cuts it. Let us state the premises, and then you can attack them.

First, every void is a regular octahedron with {111} faces, so its six corners point along the ⟨100⟩ directions. Second, the void centres are spread at random with a uniform mean density, independently of size, and the voids do not overlap. Third, the surface is a flat (100) plane placed without regard to the voids, and its preparation neither widens nor fills an opening.

Now the conventions. The edge length of a void is a. The number of voids per unit volume with edges between a and a + da is n(a) da. The opening is the square hole in the surface plane, and w is the length of its side. The expected number of openings per unit surface area with sides between w and w + dw is f(w) dw. Hence n is a number per volume per length, and f is a number per area per length. The total void density N = ∫₀^∞ n(a) da and the mean edge ⟨a⟩ are taken to be finite.

Student: A void whose centre lies below the surface is wider inside than at its mouth. Which width do you mean?

Lecturer: The mouth, as the definition says. With that choice, a cut at a given distance above the centre and a cut at the same distance below it give equal openings.

Student: Then show me how the opening depends on the height of the cut.

Lecturer: Put the origin at the void centre and the axes along the ⟨100⟩ directions, with z normal to the surface. If the corners are at distance R from the centre, the octahedron is

|x| + |y| + |z| ≤ R.

Two neighbouring corners are (R, 0, 0) and (0, R, 0). Their separation is √2 R, and this is the edge a. So R = a/√2.

Let the surface cut the void at height z. What remains in the plane is

|x| + |y| ≤ a/√2 − |z|.

This is a square with corners on the x and y axes, at distance a/√2 − |z| from its centre. Its side is √2 times that distance:

w = a − √2 |z|, for |z| < a/√2.   (1)

Student: I would like a check on that √2 before we build on it.

Lecturer: Add up the areas of the sections. Equation (1) gives the volume

2 ∫₀^(a/√2) (a − √2 z)² dz = √2 a³/3.

The octahedron is also two square pyramids, each with base area a² and height a/√2. Their volume is 2 · (1/3) · a² · a/√2 = √2 a³/3. The two agree.

Student: Now the statistics. I would expect most openings to be close to the full edge a, since the void is widest in the middle.

Lecturer: Test that with (1). The side w falls linearly with |z|, so equal steps in height give equal steps in width. For an opening between w and w + dw, with w < a, the distance |z| must lie in an interval of length dw/√2. There is one such interval above the centre and one below. The total range of heights is therefore

2 · dw/√2 = √2 dw,   (2)

and it contains neither a nor w. No width between 0 and a is preferred.

Student: So where do the void numbers enter?

Lecturer: Through the centres. Over a surface area A, the centres that give the required opening lie in two thin slabs with total volume A √2 dw. The expected number of centres in them, for voids with edges between a and a + da, is n(a) da · A √2 dw. Divide by A, and this class of voids contributes √2 n(a) da dw to f(w) dw.

A void with edge a < w cannot give an opening of side w, because (1) never exceeds a. So we add the contributions of all edges above w:

f(w) = √2 ∫_w^∞ n(a) da.   (3)

Student: I object. A large void is more likely to be cut than a small one. Your formula gives every void larger than w the same weight.

Lecturer: Both statements hold. The surface cuts a void if its centre lies within a/√2 on either side, a height range of √2 a. So large voids are cut more often, in proportion to a. But their openings are spread over widths from 0 to a, a range that also grows in proportion to a. The number of openings per unit width is the ratio of the two, and a cancels.

Student: What does that mean if all voids have the same edge a₀?

Lecturer: With N voids per unit volume, (3) gives f(w) = √2 N for 0 < w < a₀, and zero for w > a₀. Divide by the total number of openings per area, √2 N a₀, and the probability density of the width is 1/a₀. A single void size gives a uniform distribution of widths.

Student: So a broad histogram of openings doesn't prove a broad distribution of voids. Can I get n back at all?

Lecturer: Yes. Write (3) as

f(w) = √2 [N − ∫₀^w n(a) da].

At every w where n is continuous, the fundamental theorem of calculus gives f′(w) = −√2 n(w). Rename the variable:

n(a) = −f′(a)/√2.   (4)

Student: The minus sign worries me. Could I end up with a negative number of voids?

Lecturer: Not from an f that obeys the premises. Since n ≥ 0, equation (3) makes f a function that never rises with w. If the expected density f did rise somewhere, at least one of the premises would be false. Counts from a finite area scatter about their expected values, so a rise between two counted bins does not by itself prove this.

Student: Differentiating scattered counts is unpleasant. Is there something I can read off without a derivative?

Lecturer: Equation (3) itself. The integral in it is the density of voids with edges above w, so

N(edge > w) = f(w)/√2.   (5)

The difference of (5) at two widths gives the density of voids with edges between them. In the limit w → 0 it gives the total, N = f(0⁺)/√2.

Student: And the total number of openings per area?

Lecturer: Call it P and integrate (3) over w. The integrand is nonnegative, so the order of integration may be exchanged. For fixed a, the width runs from 0 to a:

P = ∫₀^∞ f(w) dw = √2 ∫₀^∞ a n(a) da = √2 N ⟨a⟩.   (6)

Together with N = f(0⁺)/√2 this gives ⟨a⟩ = P/f(0⁺).

Student: Then surely the mean opening is half the mean edge, because each void gives a uniform spread from 0 to a.

Lecturer: Half the mean edge of the voids that are cut, and that is a different mean. Cut voids are weighted by a, so their mean edge is ⟨a²⟩/⟨a⟩. Hence

⟨w⟩ = ⟨a²⟩/(2⟨a⟩).   (7)

Since ⟨a²⟩ ≥ ⟨a⟩², this is at least ⟨a⟩/2, with equality when all voids have the same size.

Student: One more complaint. My software reports the corner-to-corner distance of each opening, not its side.

Lecturer: Then call the diagonal d = √2 w and its density g(d). The same openings are counted, so g(d) dd = f(w) dw, and with dw = dd/√2

g(d) = f(d/√2)/√2 = ∫_(d/√2)^∞ n(a) da.

Differentiation gives g′(d) = −n(d/√2)/√2, and therefore n(a) = −√2 g′(√2 a). Using (4) on diagonals without this conversion would give wrong sizes and wrong densities.

Student: Fine. Give me a case with numbers.

Lecturer: Take a model crystal of nitrogen-doped silicon whose void edges are distributed uniformly from a₁ = 40 nm to a₂ = 100 nm. The total void density is assumed to be N = 10⁶ per cm³. The nitrogen content does not appear in our formulas; the model is specified by the void shape, the edge distribution and N.

Between a₁ and a₂ we have n = N/(a₂ − a₁), which is 1.67 × 10⁴ per cm³ per nm, and n = 0 elsewhere. Equation (3) then has three parts:

f(w) = √2 N for 0 < w ≤ a₁,
f(w) = √2 N (a₂ − w)/(a₂ − a₁) for a₁ ≤ w ≤ a₂,
f(w) = 0 for w > a₂.

So the width distribution is a plateau followed by a straight ramp down to zero. The plateau height is 0.141 openings per cm² per nm.

Student: There are no voids below a₁, yet there are openings there?

Lecturer: Yes, from voids cut away from their middle. By (6), with ⟨a⟩ = (a₁ + a₂)/2 = 70 nm, the surface has P = 9.90 openings per cm². The plateau holds √2 N a₁ of them, a fraction 2a₁/(a₁ + a₂) = 57.1 %. More than half of the openings are narrower than the smallest void edge.

For the mean opening we need ⟨a²⟩ = (a₁² + a₁a₂ + a₂²)/3. Equation (7) gives

⟨w⟩ = (a₁² + a₁a₂ + a₂²)/[3(a₁ + a₂)] = 37.1 nm.

Even the mean opening lies below the smallest void edge.

Student: So reading the openings as void sizes would mislead me badly. Does the inversion repair it?

Lecturer: Evaluate f at two widths on the ramp. At 60 nm it is 0.0943, and at 80 nm it is 0.0471, both per cm² per nm. By (5), the density of voids with edges between these two values is

[f(60 nm) − f(80 nm)]/√2 = 3.33 × 10⁵ per cm³.

Divide by the interval of 20 nm, and n = 1.67 × 10⁴ per cm³ per nm, the value we put in. On the plateau the slope is zero, so (4) returns no voids below a₁. The inversion thus recovers the uniform distribution from 40 to 100 nm.